\section*{Van Hove convexity in a model Au--Ni alloy: a wrong attempt and its repair}

The attempt recorded in these notes is wrong. It passes from midpoint convexity to convexity for a function that has no upper bound, and it reaches the false conclusion that a gold-rich solution stays stable up to the spinodal.

\subsection*{Model and conventions}

I take a rigid fcc lattice, cut to a cube of $L^3$ conventional cells with free faces and $N=4L^3$ sites, where $L$ is a power of 2. Each site holds Au or Ni, $x$ is the nickel fraction, and each unlike nearest-neighbour pair costs an energy $w>0$. All free energies are free energies of mixing. I write $\Omega=12w$ and assume $\Omega=0.2$ eV, so the numbers below belong to this model alloy.

The sites form a checkerboard on a cubic grid with $2L$ points per edge. Each elementary square of that grid carries one bond, so the number of bonds is
\begin{equation}
B_L=6L(2L-1)^2 .
\label{eq:bonds}
\end{equation}
This falls short of $6N$ by less than $24L^2$, so joining many such cubes costs at most $6w/L$ per site.

Let $Z_L(n)$ be the partition function with $n$ nickel atoms at temperature $T>0$, and let $F_L(n)=-k_BT\ln Z_L(n)$. The Gibbs--Bogoliubov inequality, with all arrangements equally likely in the trial state, gives
\begin{equation}
F_L(n)\le 2wB_L\,\frac{n(N-n)}{N(N-1)}-k_BT\ln\binom{N}{n}.
\label{eq:trial}
\end{equation}
I divide by $N$ and let $n/N\to x$. By Stirling's formula the right side tends to the regular-solution free energy per site,
\begin{equation}
g(x)=\Omega x(1-x)+k_BT\,[\,x\ln x+(1-x)\ln(1-x)\,],
\label{eq:g}
\end{equation}
whose derivatives are
\begin{equation}
g'(x)=\Omega(1-2x)+k_BT\ln\frac{x}{1-x},\qquad
g''(x)=-2\Omega+\frac{k_BT}{x(1-x)} .
\end{equation}
By the regular-solution approximation I mean assigning $g(x)$ to each large homogeneous region.

I fix the temperature by requiring $g'(a)=0$ at $a=1/10$. Then $k_BT=4\Omega/(5\ln 9)$, or $T=845$ K. The curvature $g''$ vanishes at the spinodal compositions $s$ and $1-s$, with
\begin{equation}
s=\frac12\left(1-\sqrt{1-\frac{2k_BT}{\Omega}}\right)=0.23932 .
\end{equation}
Since $a<s<1/2$ and $g'(1/2)=0$, the slope $g'$ is negative below $a$ and positive between $a$ and $1/2$. By the symmetry $x\to1-x$, the minima of $g$ lie at $a$ and $b=1-a$, with $g(a)=g(b)$, and its largest value between them is $g(1/2)$. The lever rule reads
\begin{equation}
s=(1-\lambda)a+\lambda b,\qquad \lambda=\frac{s-a}{b-a}=0.1742 .
\end{equation}
Both $s$ and $\lambda$ are irrational. Otherwise $k_BT/\Omega=2s(1-s)$ would be rational, and so would $\ln 9$, which the Hermite--Lindemann theorem forbids.

\subsection*{The attempt (wrong)}

I ask whether the homogeneous solution at $s$ lowers its free energy by decomposing. I divide a cube into $8^m$ equal subcubes and fill each with a homogeneous solution of composition $a$, $s$ or $b$. The subcubes are taken infinitely large, which removes the joining cost. Their number fractions $p_a,p_s,p_b$ are nonnegative, sum to one, and are dyadic, meaning integers divided by a power of 2. For $a\le x\le b$ I define the lowest free energy over all such fillings,
\begin{equation}
\Phi(x)=\min\{\,p_ag(a)+p_sg(s)+p_bg(b)\;:\;p_aa+p_ss+p_bb=x\,\},
\end{equation}
with $\Phi(x)=+\infty$ if no filling has mean composition $x$. Because $a$ and $b$ are rational and $s$ is not, the value of $x$ fixes $p_s$, and then $p_a$ and $p_b$. In particular $\Phi(a)=g(a)$, $\Phi(s)=g(s)$ and $\Phi(b)=g(b)$.

Given fillings with compositions $x$ and $y$, I refine them to the same $m$ and put four copies of each into the octants of a larger cube. Compositions and free energies are both averaged, so
\begin{equation}
\Phi\!\left(\frac{x+y}{2}\right)\le\frac{\Phi(x)+\Phi(y)}{2}.
\label{eq:mid}
\end{equation}
This also holds when a term on the right is infinite, so it holds throughout $[a,b]$. I conclude, wrongly, that $\Phi$ is convex:
\begin{equation}
\Phi\big((1-t)x+ty\big)\le(1-t)\Phi(x)+t\,\Phi(y),\qquad 0\le t\le1
\qquad\text{(false)}.
\label{eq:wrong}
\end{equation}
With $x=a$, $y=b$ and $t=\lambda$ this becomes $g(s)\le g(a)$. As $g(a)$ is the minimum of $g$, no mixture of homogeneous solutions could then lie below $g(s)$.

\textbf{Wrong answer.} Decomposition at $s$ releases no free energy, the equilibrium free energy there is $g(s)=-3.66$ meV per atom, and the gold-rich solution dissolves at least 23.9 atomic percent of nickel.

\subsection*{The symptom}

The slope $g'$ is positive between $a$ and $s$, so
\begin{equation}
\Delta=g(s)-g(a)=\int_a^s g'(x)\,dx=2.01\ \text{meV}>0,
\label{eq:delta}
\end{equation}
which contradicts $g(s)\le g(a)$. To see what $\Phi$ does near $s$, I approach that point with fillings that have $p_s=0$:
\begin{equation}
x_m=a+(b-a)\,\frac{\lfloor 8^m\lambda\rfloor}{8^m},\qquad
0<s-x_m<\frac{b-a}{8^m}.
\end{equation}
Each has $\Phi(x_m)=g(a)$, so $\Phi$ jumps by $\Delta$ at $s$. The difference quotient that should give the chemical potential therefore diverges:
\begin{equation}
q_m=\frac{\Phi(s)-\Phi(x_m)}{s-x_m}>\frac{8^m\Delta}{b-a}.
\end{equation}

\begin{center}
\begin{tabular}{ccc}
$m$ & $x_m$ & $q_m$ (eV)\\
\hline
1 & 0.20000 & 0.0511\\
2 & 0.23750 & 1.10\\
3 & 0.23906 & 7.69\\
4 & 0.23926 & 30.5
\end{tabular}
\end{center}

For a convex function each $q_m$ would be at most the slope of the chord from $s$ to $b$, which is the negative number $-\Delta/(b-s)$. Hence $\Phi$ is not convex, although it satisfies \eqref{eq:mid}.

\subsection*{The faulty line}

The fault is in \eqref{eq:wrong}. Repeated halving extends \eqref{eq:mid} to dyadic weights $t$, and $\lambda$ is not dyadic. To reach the remaining weights I need a further hypothesis.

\textbf{Lemma.} A real function on an interval that is midpoint convex and bounded above is convex.

To prove it, I subtract the chord between two points $x<y$ and call the difference $u$. Then $u$ is midpoint convex, $u(x)=u(y)=0$, and $M=\sup_{[x,y]}u$ is finite. Suppose $M>0$, and choose $z$ with $u(z)>M/2$. Let $e$ be the endpoint nearer to $z$. The reflected point $2z-e$ lies in $[x,y]$, and $z$ is the midpoint of $e$ and $2z-e$, so
\begin{equation}
u(2z-e)\ge 2u(z)-u(e)=2u(z)>M .
\end{equation}
This contradicts the definition of $M$. Thus $u\le0$, which is convexity.

My $\Phi$ violates the hypothesis: the fillings are countable, so $\Phi=+\infty$ somewhere in every subinterval. The proof breaks at the first reflection. For $u=\Phi-g(a)$ I have $u(s)=\Delta$, and midpoint convexity demands $u(2s-a)\ge2\Delta$. The point $2s-a=0.379$ lies in $[a,b]$, but a filling of that composition would need $p_s=2$, so $\Phi$ meets the demand by being infinite. All finite values of $\Phi$ lie between $g(a)$ and $g(s)$; a bound on those values is therefore no substitute for a bound on the whole interval.

\subsection*{The mended derivation}

I return to the partition function and define a free energy at every real composition,
\begin{equation}
f_L(x)=\frac{F_L(\lfloor xN\rfloor)}{N},\qquad 0\le x\le1 .
\end{equation}

\textbf{Bounds.} Every configuration has an energy $E$ between $0$ and $6Nw=N\Omega/2$, and the number of configurations lies between $1$ and $2^N$. Hence, uniformly in $x$ and $L$,
\begin{equation}
-k_BT\ln2\le f_L(x)\le\frac{\Omega}{2}.
\label{eq:bound}
\end{equation}

\textbf{Rounding.} Replacing one Au atom by Ni changes $E$ by at most $12w=\Omega$. Counting these replacements shows that $(n+1)Z_L(n+1)$ lies between $(N-n)Z_L(n)e^{-\Omega/k_BT}$ and $(N-n)Z_L(n)e^{\Omega/k_BT}$, so
\begin{equation}
|F_L(n+1)-F_L(n)|\le\Omega+k_BT\ln N .
\label{eq:round}
\end{equation}

\textbf{Subcubes.} By \eqref{eq:bonds}, joining eight cubes adds $B_{2L}-8B_L=96L^2-36L$ bonds, each costing at most $w$. Restricting the sum in $Z_{2L}$ to configurations with $n_i$ nickel atoms in subcube $i$ gives
\begin{equation}
F_{2L}(n_1+\dots+n_8)\le\sum_{i=1}^{8}F_L(n_i)+96wL^2 .
\label{eq:glue}
\end{equation}
I put $\lfloor xN\rfloor$ nickel atoms into four subcubes and $\lfloor yN\rfloor$ into the other four. The total falls short of $\lfloor4(x+y)N\rfloor$ by at most seven atoms, which I supply using \eqref{eq:round} for the larger cube. Division by $8N=32L^3$ yields
\begin{equation}
f_{2L}\!\left(\frac{x+y}{2}\right)\le\frac{f_L(x)+f_L(y)}{2}+\epsilon_L,\qquad
\epsilon_L=\frac{3w}{L}+\frac{\Omega+k_BT\ln 8N}{N}.
\label{eq:finite}
\end{equation}

\textbf{Limit.} The sum of $\epsilon_L$ over powers of 2 converges. Setting $y=x$ in \eqref{eq:finite} shows that $f_L(x)+\epsilon_L+\epsilon_{2L}+\dots$ does not increase when $L$ doubles, and by \eqref{eq:bound} it is bounded below. So $f(x)=\lim f_L(x)$ exists at every $x$. The limit is midpoint convex by \eqref{eq:finite} and bounded above by \eqref{eq:bound}. The lemma now applies: $f$ is convex on $[0,1]$.

\textbf{No loops.} The exchange chemical potential $\mu$, defined on $(0,1)$ as the right derivative of $f$, is consequently nondecreasing and has at most countably many jumps. Reading Ni atoms as the particles of a lattice gas and Au atoms as empty sites of volume $v_0$, I have the volume per particle $v=v_0/x$ and the pressure $P=(x\mu-f)/v_0$. For $x<y$ convexity gives $f(y)-f(x)\le\mu(y)(y-x)$, and therefore
\begin{equation}
v_0\,[P(y)-P(x)]\ge x\,[\mu(y)-\mu(x)]\ge0 .
\end{equation}
Thus $P(v)$ is nonincreasing and continuous almost everywhere, with no van der Waals loop. Where $f''$ exists, the isothermal compressibility obeys $1/\kappa_T=-v\,\partial P/\partial v=x^2f''/v_0\ge0$.

Concavity in temperature follows from the energy fluctuations:
\begin{equation}
\frac{\partial^2F_L}{\partial T^2}=-\frac{\langle E^2\rangle-\langle E\rangle^2}{k_BT^3}\le0 .
\end{equation}
A pointwise limit of concave functions is concave, so the heat capacity per site, $c_V=-T\,\partial^2f/\partial T^2$, is nonnegative where it exists.

\textbf{Finite cubes.} Let $\hat f_L$ be the lower convex hull of the points $(n/N,F_L(n)/N)$, and let $h_L$ be the greatest height of such a point above the hull. A loop in $F_L(n+1)-F_L(n)$ means $h_L>0$. The $n$ nickel atoms of the doubled cube can be shared so that seven subcubes sit at two adjacent vertices of the hull and the eighth lies between them; then \eqref{eq:glue} gives an upper bound. For a lower bound I drop the joining bonds, which cannot raise the energy, and note that there are at most $(N+1)^8$ ways of sharing. With $x=n/(8N)$,
\begin{equation}
\hat f_L(x)-\frac{k_BT\ln(N+1)}{N}\le\frac{F_{2L}(n)}{8N}\le\hat f_L(x)+\frac{h_L}{8}+\frac{3w}{L}.
\end{equation}
The left side is convex, so it also bounds $\hat f_{2L}$ from below. Subtraction gives $2Lh_{2L}\le\frac14Lh_L+6w+o(1)$, and iteration gives
\begin{equation}
\limsup_{L\to\infty}Lh_L\le8w=\frac{2\Omega}{3}.
\end{equation}
The free-energy hump of a finite cube is thus at most of order $w/L$ per site, an interface energy divided by the volume. The premises behind these results are a rigid lattice, a finite nearest-neighbour energy $w>0$, a temperature $T>0$, and cubes whose side doubles.

\subsection*{Size of the error}

Within the regular-solution approximation I repair the filling by freeing one subcube. Of the $8^m$ subcubes, $\lfloor8^m\lambda\rfloor$ get composition $b$, one gets
\begin{equation}
r_m=a+(b-a)\big(8^m\lambda-\lfloor8^m\lambda\rfloor\big),
\end{equation}
and the rest get $a$. The mean composition is $s$, and the free energy per site exceeds $g(a)$ by $[g(r_m)-g(a)]/8^m$. This excess is 0.60 meV for $m=1$ and 0.024 meV for $m=2$, both below $\Delta$. It tends to zero because $g(r_m)\le g(1/2)$, which is the upper bound the attempt lacked. No filling lies below $g(a)$, and the same construction works at every composition in $[a,b]$. The equilibrium free energy in this approximation is therefore the constant $g(a)$ across the gap.

At $x=s$ and $T=845$ K the two answers compare as follows.

\begin{center}
\begin{tabular}{lcc}
 & wrong attempt & mended\\
\hline
free energy (meV per atom) & −3.66 & −5.67\\
released on decomposition (meV per atom) & 0 & 2.01\\
exchange chemical potential (meV) & 20.1 & 0\\
fraction of nickel-rich phase & 0 & 0.174\\
nickel solubility (atomic percent) & at least 23.9 & 10.0
\end{tabular}
\end{center}

In the regular-solution approximation the attempt overstates the solubility by a factor of at least 2.39, and it misses 35 percent of the magnitude of the equilibrium free energy of mixing. For the lattice model itself, \eqref{eq:trial} gives $f\le g$, and the convexity just proved gives
\begin{equation}
f(s)\le(1-\lambda)f(a)+\lambda f(b)\le g(a)=g(s)-\Delta .
\end{equation}
The attempt's free energy therefore exceeds that of the lattice model by at least $\Delta=2.01$ meV per atom.